# Thermal dissociation of low-pressure hydrogen from partition functions: verification in Python

```python
"""Equilibrium dissociation H2 <-> 2 H from partition functions.
Result under test: alpha = sqrt(K/(K+4P)), where alpha is the fraction of H2
molecules dissociated, P the total pressure and
K = kT (2 pi mu kT/h^2)^(3/2) (16/q_int) exp(-D0/kT), a pressure.
mu = m_H/2; q_int = spin-weighted rovibrational sum from the lowest level;
D0 = dissociation energy from that level. Claim: alpha is about 0.11 at
2000 K and 5 Pa. Electronic energies in hartree, distances in bohr.
"""
import numpy as np
from numpy.polynomial.chebyshev import Chebyshev
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import gammaln, logsumexp
from pyscf import gto, scf, cc, fci

k, h, eV = sc.k, sc.h, sc.e
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
rydberg_eV = sc.physical_constants["Rydberg constant times hc in eV"][0]
m_H = sc.m_p + sc.m_e
mu_nuclear = 0.5 * sc.m_p / sc.m_e      # in electron masses
T0, P0 = 2000.0, 5.0


# ---------- electronic structure ----------
def molecule(R, basis):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R)]], unit="Bohr",
                basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def hf_and_correlation(R, basis):
    mf = molecule(R, basis)
    solver = cc.CCSD(mf)
    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
    solver.max_cycle = 150
    solver.kernel()
    assert solver.converged
    return mf.e_tot, solver.e_corr


def energies(R):
    """Plain cc-pVQZ energy and the extrapolated energy."""
    _, c3 = hf_and_correlation(R, "cc-pvtz")
    e4, c4 = hf_and_correlation(R, "cc-pvqz")
    return e4 + c4, e4 + (64 * c4 - 27 * c3) / 37


atom = gto.M(atom="H 0 0 0", basis="cc-pvqz", spin=1, verbose=0)
E_atom = eigh(atom.intor("int1e_kin") + atom.intor("int1e_nuc"),
              atom.intor("int1e_ovlp"), eigvals_only=True)[0]

R_min, R_max, n_nodes = 0.5, 3.5, 14
x = np.cos(np.pi * (np.arange(n_nodes) + 0.5) / n_nodes)
nodes = 0.5 * (R_min + R_max) + 0.5 * (R_max - R_min) * x
table = np.array([energies(R) for R in nodes])
# The smooth part, without the nuclear repulsion 1/R, is interpolated.
fits = [Chebyshev.fit(nodes, table[:, i] - 1 / nodes, n_nodes - 1,
                      domain=[R_min, R_max]) for i in (0, 1)]

# held-out point of the curve
direct = energies(1.4)
fit_error = max(abs(fits[i](1.4) + 1 / 1.4 - direct[i]) for i in (0, 1))
assert fit_error < 2e-5

# coupled cluster singles-doubles is full CI for two electrons
mf_small = molecule(3.0, "cc-pvdz")
e_fci = fci.FCI(mf_small).kernel()[0]
assert abs(e_fci - sum(hf_and_correlation(3.0, "cc-pvdz"))) < 1e-6

# ---------- rovibrational levels ----------
grid = np.linspace(R_min, R_max, 91)
step = grid[1] - grid[0]
d = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
kinetic = np.where(d == 0, np.pi**2 / 3,
                   2.0 / np.where(d == 0, 1, d)**2) * (-1.0)**np.abs(d)
kinetic /= 2 * mu_nuclear * step**2


def radial_levels(V, J):
    centrifugal = J * (J + 1) / (2 * mu_nuclear * grid**2)
    return eigh(kinetic + np.diag(V + centrifugal), eigvals_only=True)


# radial solver against the analytic Morse levels
De_m, a_m = 0.17, 1.03
morse = De_m * (1 - np.exp(-a_m * (grid - 1.4)))**2
w_m = a_m * np.sqrt(2 * De_m / mu_nuclear)
v_half = np.arange(3) + 0.5
exact_morse = w_m * v_half - (w_m * v_half)**2 / (4 * De_m)
assert np.max(np.abs(radial_levels(morse, 0)[:3] - exact_morse)) < 1e-6


class Hydrogen:
    def __init__(self, fit):
        V = fit(grid) + 1 / grid - 2 * E_atom     # zero: separated atoms
        fine = np.linspace(1.2, 1.6, 40001)
        V_fine = fit(fine) + 1 / fine - 2 * E_atom
        self.De = -V_fine.min() * hartree_eV
        self.Re = fine[V_fine.argmin()]
        E, J_all = [], []
        for J in range(36):
            bound = radial_levels(V, J)
            bound = bound[bound < 0]
            E.extend(bound * hartree_eV)
            J_all.extend([J] * bound.size)
            if J == 0:
                e00, e10 = bound[:2] * hartree_eV
            if J == 1:
                e01 = bound[0] * hartree_eV
        self.D0 = -e00
        self.nu, self.B = e10 - e00, (e01 - e00) / 2
        self.E, self.J = np.array(E) - e00, np.array(J_all)
        self.g = np.where(self.J % 2 == 0, 1, 3) * (2 * self.J + 1)

    def boltzmann(self, T):
        return self.g * np.exp(-self.E * eV / (k * T))

    def q_int(self, T):
        return self.boltzmann(T).sum()

    def lnK(self, T, D0=None, q=None):
        D0 = self.D0 if D0 is None else D0
        q = self.q_int(T) if q is None else q
        return (np.log(k * T) + 1.5 * np.log(np.pi * m_H * k * T / h**2)
                + np.log(16 / q) - D0 * eV / (k * T))


def fraction(K, P):
    return np.sqrt(K / (K + 4 * P))


H2_qz, H2 = Hydrogen(fits[0]), Hydrogen(fits[1])
kT = k * T0
q = H2.q_int(T0)
K = np.exp(H2.lnK(T0))
alpha = fraction(K, P0)
assert 0.105 < alpha < 0.115


# ---------- tests of the statistical mechanics ----------
def thermal_wavelength(m, T):
    return h / np.sqrt(2 * np.pi * m * k * T)


lam_H, lam_M = thermal_wavelength(m_H, T0), thermal_wavelength(2 * m_H, T0)

# translational integral against the sum over levels of a 1 um box
L = 1e-6
n_box = np.arange(1, 200001)
box_sum = np.exp(-(h * n_box / L)**2 / (8 * m_H * kT)).sum()
assert abs(box_sum * lam_H / L - 1) < 1e-4   # edge term is lam/(2L)

# explicit canonical sum over the number n of dissociated molecules
N = 20000
n = np.arange(N + 1)


def log_terms(V):
    ln_qH = np.log(4 * V / lam_H**3)
    ln_qM = np.log(V / lam_M**3 * q) + H2.D0 * eV / kT
    return (2 * n * ln_qH - gammaln(2 * n + 1)
            + (N - n) * ln_qM - gammaln(N - n + 1))


V0 = N * kT / P0
terms = log_terms(V0)
alpha_sum = (n * np.exp(terms - logsumexp(terms))).sum() / N
eps = 1e-4
P_sum = kT * (logsumexp(log_terms(V0 * (1 + eps)))
              - logsumexp(log_terms(V0 * (1 - eps)))) / (2 * eps * V0)
alpha_law = fraction(K, P_sum)
assert abs(alpha_sum / alpha_law - 1) < 1e-3   # finite N, order 1/(N alpha)

# nuclear-spin weights against 4/sigma with sigma = 2
q_sigma = 2 * ((2 * H2.J + 1) * np.exp(-H2.E * eV / kT)).sum()
assert abs(q / q_sigma - 1) < 1e-6

# temperature law: d ln K/dT = dH/(kT^2)
E_mean = (H2.E * H2.boltzmann(T0)).sum() / q
dH = H2.D0 + 2.5 * kT / eV - E_mean
slope = (H2.lnK(T0 + 1) - H2.lnK(T0 - 1)) / 2
assert abs(slope / (dH * eV / (kT * T0)) - 1) < 1e-5

# sensitivity to the dissociation energy
dD = 1e-4
a_up = fraction(np.exp(H2.lnK(T0, H2.D0 + dD)), P0)
a_dn = fraction(np.exp(H2.lnK(T0, H2.D0 - dD)), P0)
sens = -(1 - alpha**2) * eV / (2 * kT)
assert abs((np.log(a_up) - np.log(a_dn)) / (2 * dD) / sens - 1) < 1e-5

# hand estimate: classical rigid rotor and harmonic oscillator
q_rot = 2 * kT / (H2.B * eV)
q_vib = 1 / (1 - np.exp(-H2.nu * eV / kT))
q_hand = q_rot * q_vib
alpha_hand = fraction(np.exp(H2.lnK(T0, q=q_hand)), P0)
assert abs(alpha_hand / alpha - 1) < 0.05

# ---------- size of what is neglected ----------
n_tot = P0 / kT
x_H = 2 * alpha / (1 + alpha)
n_H, n_M = x_H * n_tot, (1 - x_H) * n_tot
excited = 4 * np.exp(-0.75 * rydberg_eV * eV / kT)
lam_e = thermal_wavelength(sc.m_e, T0)
ionized = np.sqrt(np.exp(-rydberg_eV * eV / kT) / (lam_e**3 * n_H))
diameter = 0.3e-9          # rough collision diameter, m
k3_cm6 = 1e-32             # rough three-body rate constant, cm^6/s
mfp = 1 / (np.sqrt(2) * np.pi * diameter**2 * n_tot)
# dn_H/dt = -2 k3 n_tot (n_H^2 - Kc n_M), linearized at fixed volume
t_relax = 1 / (2 * k3_cm6 * 1e-12 * n_tot
               * (2 * n_H + n_H**2 / (2 * n_M)))
speed = np.sqrt(8 * kT / (np.pi * m_H))
assert max(excited, ionized, n_tot * lam_H**3) < 1e-6
assert t_relax > 1e3 * 0.01 / speed


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T0, "K")
show("Total pressure", P0, "Pa")
show("kT", kT / eV, "eV")
show("Atom energy, cc-pVQZ", E_atom, "hartree", 7)
show("Bond length", H2.Re, "bohr", 4)
show("Well depth De, extrapolated", H2.De, "eV")
show("Zero-point energy", H2.De - H2.D0, "eV", 4)
show("D0, extrapolated", H2.D0, "eV")
show("D0, plain cc-pVQZ", H2_qz.D0, "eV")
show("Vibrational quantum v=0 to 1", H2.nu, "eV", 4)
show("Rotational constant B", H2.B * 1e3, "meV", 4)
show("Curve interpolation error", fit_error, "hartree", 2)
show("Thermal wavelength H", lam_H * 1e12, "pm", 4)
show("Thermal wavelength H2", lam_M * 1e12, "pm", 4)
show("(2 pi mu kT/h^2)^(3/2)", (np.pi * m_H * kT / h**2)**1.5, "m^-3", 4)
show("kT times that factor", kT * (np.pi * m_H * kT / h**2)**1.5, "Pa", 4)
show("q_int, level sum", q, "", 4)
show("16/q_int", 16 / q, "", 4)
show("D0/kT", H2.D0 * eV / kT)
show("exp(-D0/kT)", np.exp(-H2.D0 * eV / kT), "", 4)
show("K", K, "Pa", 4)
show("Dissociated fraction alpha", alpha, "", 4)
show("Dissociated fraction", 100 * alpha, "percent", 3)
show("Mole fraction of atoms", x_H, "", 4)
show("Partial pressure H", x_H * P0, "Pa", 4)
show("Partial pressure H2", (1 - x_H) * P0, "Pa", 4)
show("Hand q_rot with spins", q_rot, "", 4)
show("Hand q_vib", q_vib, "", 4)
show("Hand q_int", q_hand, "", 4)
show("Hand alpha", alpha_hand, "", 4)
show("alpha, plain cc-pVQZ", fraction(np.exp(H2_qz.lnK(T0)), P0), "", 4)
show("Canonical sum: molecules N", N)
show("Canonical sum: pressure", P_sum, "Pa")
show("Canonical sum: alpha", alpha_sum)
show("Formula at that pressure: alpha", alpha_law)
show("Mean internal energy", E_mean, "eV", 4)
show("Reaction enthalpy", dH, "eV", 4)
show("d ln alpha/dD0", sens, "1/eV", 4)
for T in (1900.0, 2100.0):
    show(f"alpha at {T:.0f} K, 5 Pa", fraction(np.exp(H2.lnK(T)), P0), "", 4)
for P in (0.5, 50.0):
    show(f"alpha at 2000 K, {P:g} Pa", fraction(K, P), "", 4)
show("alpha at 300 K, 5 Pa", fraction(np.exp(H2.lnK(300.0)), P0), "", 2)
show("Atoms in n=2 per ground-state atom", excited, "", 2)
show("Ionized fraction of atoms", ionized, "", 2)
show("Degeneracy n_tot*Lambda_H^3", n_tot * lam_H**3, "", 2)
show("Rough collision diameter (input)", diameter * 1e9, "nm", 1)
show("Mean free path", mfp * 100, "cm", 2)
show("Rough three-body constant (input)", k3_cm6, "cm^6/s", 1)
show("Gas-phase relaxation time", t_relax, "s", 2)
show("Time for an H atom to fly 1 cm", 0.01 / speed * 1e6, "us", 2)
print("success")
```

Printed output:

```
Temperature: 2000 K
Total pressure: 5 Pa
kT: 0.17235 eV
Atom energy, cc-pVQZ: -0.4999456 hartree
Bond length: 1.402 bohr
Well depth De, extrapolated: 4.7513 eV
Zero-point energy: 0.2702 eV
D0, extrapolated: 4.4811 eV
D0, plain cc-pVQZ: 4.4619 eV
Vibrational quantum v=0 to 1: 0.5161 eV
Rotational constant B: 7.344 meV
Curve interpolation error: 7.6e-07 hartree
Thermal wavelength H: 38.89 pm
Thermal wavelength H2: 27.5 pm
(2 pi mu kT/h^2)^(3/2): 6.013e+30 m^-3
kT times that factor: 1.66e+11 Pa
q_int, level sum: 52.06
16/q_int: 0.3073
D0/kT: 26
exp(-D0/kT): 5.107e-12
K: 0.2606 Pa
Dissociated fraction alpha: 0.1134
Dissociated fraction: 11.3 percent
Mole fraction of atoms: 0.2037
Partial pressure H: 1.019 Pa
Partial pressure H2: 3.981 Pa
Hand q_rot with spins: 46.94
Hand q_vib: 1.053
Hand q_int: 49.41
Hand alpha: 0.1164
alpha, plain cc-pVQZ: 0.1198
Canonical sum: molecules N: 20000
Canonical sum: pressure: 5.5391 Pa
Canonical sum: alpha: 0.10781
Formula at that pressure: alpha: 0.10781
Mean internal energy: 0.2056 eV
Reaction enthalpy: 4.706 eV
d ln alpha/dD0: -2.864 1/eV
alpha at 1900 K, 5 Pa: 0.05558
alpha at 2100 K, 5 Pa: 0.2137
alpha at 2000 K, 0.5 Pa: 0.3395
alpha at 2000 K, 50 Pa: 0.03607
alpha at 300 K, 5 Pa: 2.8e-34
Atoms in n=2 per ground-state atom: 7.7e-26
Ionized fraction of atoms: 1.7e-14
Degeneracy n_tot*Lambda_H^3: 1.1e-11
Rough collision diameter (input): 0.3 nm
Mean free path: 1.4 cm
Rough three-body constant (input): 1e-32 cm^6/s
Gas-phase relaxation time: 3.5e+03 s
Time for an H atom to fly 1 cm: 1.5 us
success
```
